**Helium-4 backscattered from silicon-28: retained energy and corrections**

The program tests K = ((m2 − m1)/(m2 + m1))², the fraction of kinetic energy kept by a projectile of mass m1 after elastic scattering through 180 degrees from a free atom of mass m2 at rest. For helium-4 on silicon-28 it prints K = 0.5625, or 0.5620 with isotopic masses. It asserts that K agrees with numerical trajectories for two different repulsive potentials, one at 1000 eV and the other at 400 eV, and with a numerical solution of the conservation laws. Three off-centre trajectories test the formula for other scattering angles. For 1000 eV helium on SiC, the output gives 562.5 eV for the returning helium and 437.5 eV for the silicon recoil. Further assertions cover the small effect of lattice binding, the first-order effect of an inelastic loss Q, the energy spread from atomic motion, and the closed form for slowing in one bilayer. With the rough inputs chosen, these effects give a shift of about 0.1 eV, a drop of 15 eV, a full width of 12 eV and a drop of 8.5 eV, respectively.

## Numerical verification

```python
# Result under test: a projectile of mass m1 scattered elastically through
# 180 degrees by a free atom of mass m2 at rest keeps the energy fraction
#     K = ((m2 - m1)/(m2 + m1))**2,
# which is 0.5625 (56 percent) for helium-4 on silicon-28.
# Symbols: E0 incoming energy, theta laboratory scattering angle,
# Q energy lost to electronic excitation, u velocity of the target atom.
# Internal units: eV, nm, fs; masses in eV fs^2/nm^2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

EV = sc.e
MASS_UNIT = sc.atomic_mass / EV * 1e12          # one u in eV fs^2/nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HBAR = sc.hbar / EV * 1e15                      # eV fs
C_LIGHT = sc.c * 1e-6                           # nm/fs

# ---- inputs of the example ----
A_HE, A_SI, A_C = 4.0, 28.0, 12.0
E0 = 1000.0            # eV
TEMPERATURE = 300.0    # K
PHONON = 0.1           # eV, rough phonon quantum of SiC
Q_LOSS = 20.0          # eV, rough electronic excitation of helium
DEPTH = 0.25           # nm, rough thickness of one Si-C bilayer
DENSITY = 3.2          # g/cm3, rough density of SiC
m_he, m_si = A_HE * MASS_UNIT, A_SI * MASS_UNIT


def kept_fraction(m1, m2):
    return ((m2 - m1) / (m2 + m1)) ** 2


def kept_fraction_angle(m1, m2, theta):
    a = m2 / m1
    return ((np.cos(theta) + np.sqrt(a**2 - np.sin(theta)**2)) / (1 + a))**2


def conserved_energy(e_in, m1, m2, q=0.0, u=0.0):
    """Backscattered energy from the conservation laws, solved numerically."""
    v = np.sqrt(2 * e_in / m1)
    momentum = m1 * v + m2 * u
    energy = e_in + 0.5 * m2 * u**2 - q
    roots = np.roots([0.5 * m1 + 0.5 * m1**2 / m2, -momentum * m1 / m2,
                      0.5 * momentum**2 / m2 - energy])
    return 0.5 * m1 * np.min(roots.real)**2


# ---- repulsive potentials: value and derivative ----
SCREEN = 0.8854 * BOHR / (2**0.23 + 14**0.23)
WEIGHT = np.array([0.1818, 0.5099, 0.2802, 0.02817])
DECAY = np.array([3.2, 0.9423, 0.4029, 0.2016]) / SCREEN


def zbl(r):
    terms = WEIGHT * np.exp(-DECAY * r)
    strength = 2 * 14 * COULOMB
    value = strength * terms.sum() / r
    slope = -value / r - strength * (DECAY * terms).sum() / r
    return value, slope


def exponential(r):
    value = 5000.0 * np.exp(-r / 0.02)
    return value, -value / 0.02


def collide(potential, e_in, impact=0.0, spring=0.0):
    """Integrate Newton's equations for both atoms in a plane."""
    v = np.sqrt(2 * e_in / m_he)
    start = [-1.0, impact, 0.0, 0.0, v, 0.0, 0.0, 0.0]

    def rates(t, s):
        gap = s[0:2] - s[2:4]
        r = np.hypot(gap[0], gap[1])
        force = -potential(r)[1] * gap / r
        return np.concatenate((s[4:8], force / m_he,
                               (-force - spring * s[2:4]) / m_si))

    duration = 2.6 / v
    times = np.linspace(0, duration, 24001)
    run = solve_ivp(rates, (0, duration), start, method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12, max_step=0.05)
    assert run.success
    vx, vy = run.y[4, -1], run.y[5, -1]
    fraction = 0.5 * m_he * (vx**2 + vy**2) / e_in
    distance = np.hypot(run.y[0] - run.y[2], run.y[1] - run.y[3])
    return fraction, abs(np.arctan2(vy, vx)), distance, times


# ---- main result against trajectories and conservation laws ----
K = kept_fraction(m_he, m_si)
K_zbl, angle, distance, times = collide(zbl, E0)
K_exp = collide(exponential, 400.0)[0]
assert abs(np.degrees(angle) - 180) < 1e-6
assert abs(K_zbl - K) < 1e-6 and abs(K_exp - K) < 1e-6
assert abs(conserved_energy(E0, m_he, m_si) / E0 - K) < 1e-10
assert round(100 * K_zbl) == 56

# isotopic masses: neutral helium-4 from the alpha particle plus two electrons
u_he = (sc.physical_constants["alpha particle mass in u"][0]
        + 2 * sc.physical_constants["electron mass in u"][0])
u_si = 27.976927
K_isotopic = conserved_energy(E0, u_he * MASS_UNIT, u_si * MASS_UNIT) / E0
assert round(100 * K_isotopic) == 56

# ---- angular formula against off-centre trajectories ----
off_centre = []
for impact in (0.002, 0.01, 0.03):
    frac, theta, _, _ = collide(zbl, E0, impact)
    assert abs(frac - kept_fraction_angle(m_he, m_si, theta)) < 1e-6
    off_centre.append((impact, np.degrees(theta), frac))
K_170 = kept_fraction_angle(m_he, m_si, np.radians(170))

# ---- closest approach and collision time ----
E_relative = E0 * m_si / (m_he + m_si)
r_min = brentq(lambda r: zbl(r)[0] - E_relative, 1e-3, 1.0)
assert abs(distance.min() - r_min) < 1e-5
r_edge = brentq(lambda r: zbl(r)[0] - 0.01 * E_relative, 1e-3, 1.0)
collision_time = np.count_nonzero(distance < r_edge) * (times[1] - times[0])

# ---- lattice binding: silicon on a spring ----
omega = PHONON / HBAR
period = 2 * np.pi / omega
K_bound = collide(zbl, E0, spring=m_si * omega**2)[0]
assert collision_time < 0.1 * period
assert 0 < K_bound - K_zbl < 0.01

# ---- inelastic loss ----
E_inelastic = conserved_energy(E0, m_he, m_si, q=Q_LOSS)
drop_exact = K * E0 - E_inelastic
drop_linear = np.sqrt(K) * Q_LOSS
assert abs(drop_exact - drop_linear) < 0.02 * drop_linear

# ---- thermal and zero-point motion of silicon ----
kT = sc.k * TEMPERATURE / EV
motion = 0.5 * PHONON / np.tanh(PHONON / (2 * kT))   # m2 <u^2>
spread = 2 / (m_he + m_si) * np.sqrt(2 * m_he * m_si * K * E0 * motion)
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
sample = np.array([conserved_energy(E0, m_he, m_si, u=x * np.sqrt(motion / m_si))
                   for x in nodes])
mean = weights @ sample
spread_direct = np.sqrt(weights @ (sample - mean)**2)
assert abs(spread_direct / spread - 1) < 0.01
fwhm = 2 * np.sqrt(2 * np.log(2)) * spread

# ---- electronic stopping for scattering one bilayer down ----
speed = np.sqrt(2 * E0 / m_he)
pairs = DENSITY * 1e-24 / ((28.085 + 12.011) * sc.atomic_mass)  # per nm^3
stopping = 0.0
for z in (14, 6):
    cross = (8 * np.pi * COULOMB * BOHR * 2**(7 / 6) * z
             / (2**(2 / 3) + z**(2 / 3))**1.5 * speed / (sc.alpha * C_LIGHT))
    stopping += pairs * cross
drag = stopping / np.sqrt(E0)


def pass_layer(energy):
    run = solve_ivp(lambda x, e: -drag * np.sqrt(e), (0, DEPTH), [energy],
                    rtol=1e-9, atol=1e-9)
    return run.y[0, -1]


E_deep = pass_layer(K * pass_layer(E0))
half = 0.5 * drag * DEPTH
E_deep_formula = (np.sqrt(K) * (np.sqrt(E0) - half) - half)**2
assert abs(E_deep - E_deep_formula) < 1e-4

# ---- other target masses ----
K_c = conserved_energy(E0, m_he, A_C * MASS_UNIT) / E0
assert abs(K_c - kept_fraction(A_HE, A_C)) < 1e-10
K_29 = kept_fraction(A_HE, 29.0)

# ---- output ----
print(f"Incoming helium energy: {E0:.0f} eV")
print(f"Mass numbers He, Si: {A_HE:.0f}, {A_SI:.0f}")
print(f"Kept fraction K, formula: {K:.4f}")
print(f"K, ZBL trajectory at {E0:.0f} eV: {K_zbl:.6f}")
print(f"K, exponential repulsion at 400 eV: {K_exp:.6f}")
print(f"Isotopic masses He, Si: {u_he:.6f}, {u_si:.6f} u")
print(f"K with isotopic masses: {K_isotopic:.4f}")
print(f"Returned helium energy: {K * E0:.1f} eV")
print(f"Silicon recoil energy: {(1 - K) * E0:.1f} eV")
print(f"Incoming helium speed: {speed:.4f} nm/fs")
print(f"Returned helium speed: {np.sqrt(K) * speed:.4f} nm/fs")
print(f"Silicon recoil speed: {np.sqrt(2*(1-K)*E0/m_si):.4f} nm/fs")
print(f"Energy of relative motion: {E_relative:.1f} eV")
print(f"Closest approach (ZBL): {r_min:.4f} nm")
print(f"Collision time (V > 1% of relative energy): {collision_time:.2f} fs")
for impact, degrees, frac in off_centre:
    print(f"Impact parameter {impact:.3f} nm: angle {degrees:.2f} deg, K {frac:.4f}")
print(f"K at 170 degrees: {K_170:.4f}")
print(f"Energy shift, 170 instead of 180 degrees: {(K_170 - K) * E0:.2f} eV")
print(f"Carbon-12: K {K_c:.4f}, returned energy {K_c * E0:.1f} eV")
print(f"Silicon-29: K {K_29:.4f}, returned energy {K_29 * E0:.1f} eV")
print(f"Shift from silicon-28 to silicon-29: {(K_29 - K) * E0:.1f} eV")
print(f"Rough phonon quantum: {PHONON:.2f} eV, period {period:.1f} fs")
print(f"Energy shift from lattice spring: {(K_bound - K_zbl) * E0:.3f} eV")
print(f"Rough inelastic loss Q: {Q_LOSS:.0f} eV")
print(f"Drop of returned energy, solved: {drop_exact:.2f} eV")
print(f"Drop of returned energy, sqrt(K) Q: {drop_linear:.2f} eV")
print(f"Returned fraction with this Q: {E_inelastic / E0:.4f}")
print(f"Temperature: {TEMPERATURE:.0f} K, kB T: {kT:.4f} eV")
print(f"m2 <u^2> with zero-point motion: {motion:.4f} eV")
print(f"Energy spread, formula: {spread:.2f} eV")
print(f"Energy spread, Gaussian average: {spread_direct:.2f} eV")
print(f"Full width at half maximum: {fwhm:.1f} eV")
print(f"Rough SiC density: {DENSITY:.1f} g/cm3")
print(f"Electronic stopping at {E0:.0f} eV: {stopping:.1f} eV/nm")
print(f"Depth of one bilayer: {DEPTH:.2f} nm")
print(f"Energy drop from one bilayer down: {K * E0 - E_deep:.1f} eV")
print(f"Relativistic measure E0/(m1 c^2): {E0 / (m_he * C_LIGHT**2):.1e}")
print("no test failed")
```

It prints:

```
Incoming helium energy: 1000 eV
Mass numbers He, Si: 4, 28
Kept fraction K, formula: 0.5625
K, ZBL trajectory at 1000 eV: 0.562500
K, exponential repulsion at 400 eV: 0.562500
Isotopic masses He, Si: 4.002603, 27.976927 u
K with isotopic masses: 0.5620
Returned helium energy: 562.5 eV
Silicon recoil energy: 437.5 eV
Incoming helium speed: 0.2196 nm/fs
Returned helium speed: 0.1647 nm/fs
Silicon recoil speed: 0.0549 nm/fs
Energy of relative motion: 875.0 eV
Closest approach (ZBL): 0.0176 nm
Collision time (V > 1% of relative energy): 0.99 fs
Impact parameter 0.002 nm: angle 155.81 deg, K 0.5768
Impact parameter 0.010 nm: angle 83.18 deg, K 0.7761
Impact parameter 0.030 nm: angle 23.56 deg, K 0.9764
K at 170 degrees: 0.5649
Energy shift, 170 instead of 180 degrees: 2.45 eV
Carbon-12: K 0.2500, returned energy 250.0 eV
Silicon-29: K 0.5739, returned energy 573.9 eV
Shift from silicon-28 to silicon-29: 11.4 eV
Rough phonon quantum: 0.10 eV, period 41.4 fs
Energy shift from lattice spring: 0.097 eV
Rough inelastic loss Q: 20 eV
Drop of returned energy, solved: 14.99 eV
Drop of returned energy, sqrt(K) Q: 15.00 eV
Returned fraction with this Q: 0.5475
Temperature: 300 K, kB T: 0.0259 eV
m2 <u^2> with zero-point motion: 0.0521 eV
Energy spread, formula: 5.07 eV
Energy spread, Gaussian average: 5.07 eV
Full width at half maximum: 11.9 eV
Rough SiC density: 3.2 g/cm3
Electronic stopping at 1000 eV: 26.0 eV/nm
Depth of one bilayer: 0.25 nm
Energy drop from one bilayer down: 8.5 eV
Relativistic measure E0/(m1 c^2): 2.7e-07
no test failed
```
